# Anti-Bragg X-ray decay during growth without interlayer transport: a numerical check

```python
"""
Result under test: random deposition without interlayer transport gives
Poisson heights, and the kinematic anti-Bragg specular intensity of a
homoepitaxial film is exp(-4*Theta), without oscillation.

Theta : incorporated dose in monolayers (ML)
p[n]  : area fraction whose exposed level is n
phi   : phase between neighbouring layers, Q*d (anti-Bragg: pi)
A, I  : specular amplitude and intensity relative to the initial surface
a     : probability that a landed atom tries one random site, where it
        stays if that site is exactly one level lower (a=0: no transport)
r     : layer amplitude of the substrate divided by that of the film
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.special import j0
from scipy.stats import poisson

rng = np.random.default_rng(12345)
LEVELS = np.arange(40)
SIGNS = (-1.0) ** LEVELS


def exposed_areas(doses, a=0.0):
    """Integrate the balance of exposed areas; rows are doses."""
    def rate(_, p):
        descents = np.zeros(len(p) + 1)
        descents[1:-1] = a * p[1:] * p[:-1]
        raised = p - descents[:-1] + descents[1:]
        change = -raised
        change[1:] += raised[:-1]
        return change
    start = np.zeros(len(LEVELS))
    start[0] = 1.0
    sol = solve_ivp(rate, (0.0, float(doses[-1])), start, t_eval=doses,
                    method="DOP853", rtol=1e-11, atol=1e-14)
    assert sol.success
    return sol.y.T


def layer_sum_amplitude(p, phi, r=1.0, absorption=1e-3):
    """Explicit sum over substrate and film layers, relative to start."""
    depth = np.arange(0, -20001, -1)
    substrate = r * np.sum(np.exp((1j * phi + absorption) * depth))
    total = 0j
    for n, area in enumerate(p):
        film = np.sum(np.exp(1j * phi * np.arange(1, n + 1)))
        total += area * (substrate + film)
    return total / substrate


# Poisson law from numerical integration of the area balance
doses = np.array([0.25, 0.5, 1.0, 1.5, 2.0, 3.0])
areas = exposed_areas(doses)
for dose, p in zip(doses, areas):
    assert np.max(np.abs(p - poisson.pmf(LEVELS, dose))) < 1e-8
    assert abs(p @ LEVELS - dose) < 1e-7
    assert abs(p @ LEVELS**2 - (p @ LEVELS)**2 - dose) < 1e-6

# Scattering from explicit layer sums; tolerance is set by the absorption
for phi in (np.pi, 2.0, 1.2):
    for dose, p in zip(doses, areas):
        direct = abs(layer_sum_amplitude(p, phi))**2
        formula = np.exp(-2 * dose * (1 - np.cos(phi)))
        assert abs(direct - formula) < 4e-3
for dose, p in zip(doses, areas):
    direct = layer_sum_amplitude(p, np.pi)
    assert abs(direct - np.exp(-2 * dose)) < 2e-3
    direct = layer_sum_amplitude(p, np.pi, r=0.8)
    assert abs(direct - (0.8 - 1 + np.exp(-2 * dose)) / 0.8) < 3e-3
for filling in (0.3, 0.5, 0.9):
    direct = abs(layer_sum_amplitude([0, 1 - filling, filling], np.pi))**2
    assert abs(direct - (1 - 2 * filling)**2) < 4e-3

# Finite coherent area: atoms thrown on a small number of columns
columns, atoms, trials = 50, 50, 40000
heights = rng.multinomial(atoms, np.full(columns, 1 / columns), size=trials)
mc_small = np.mean(np.mean(1.0 - 2.0 * (heights % 2), axis=1)**2)
exact_small = 1/columns + (1 - 1/columns) * (1 - 4/columns)**atoms
assert abs(mc_small - exact_small) < 1.5e-3

# Lattice simulation with diffusion inside a level but no descent
sites = 100000
chain = [0] * sites
landings = rng.integers(0, sites, sites).tolist()
hop_bits = rng.integers(0, 2**20, sites).tolist()
for x, bits in zip(landings, hop_bits):
    level = chain[x]
    for _ in range(20):
        left, right = (x - 1) % sites, (x + 1) % sites
        if chain[left] > level or chain[right] > level:
            break
        target = right if bits & 1 else left
        bits >>= 1
        if chain[target] == level:
            x = target
    chain[x] += 1
chain = np.array(chain)
mc_diffusion = np.mean(1.0 - 2.0 * (chain % 2))
mc_areas = np.bincount(chain, minlength=40)[:40] / sites
unlike_mc = np.mean(chain != np.roll(chain, 1))
unlike_random = 1 - np.sum(poisson.pmf(LEVELS, 1.0)**2)
assert abs(mc_diffusion - np.exp(-2)) < 0.016
assert np.max(np.abs(mc_areas - poisson.pmf(LEVELS, 1.0))) < 0.01
assert unlike_mc < unlike_random - 0.05   # heights really are correlated

# Lattice simulation with descents against the rate equations
surface = [0] * sites
first = rng.integers(0, sites, sites).tolist()
second = rng.integers(0, sites, sites).tolist()
for x, y in zip(first, second):
    if surface[y] == surface[x] - 1:
        surface[y] += 1
    else:
        surface[x] += 1
mc_descent = np.bincount(surface, minlength=40)[:40] / sites
ode_descent = exposed_areas(np.array([1.0]), a=1.0)[0]
assert np.max(np.abs(mc_descent - ode_descent)) < 0.01
assert np.max(np.abs(mc_descent - poisson.pmf(LEVELS, 1.0))) > 0.02

# First-order effect of descents, by a central difference in a
step = 1e-3
slope = (exposed_areas(doses, step) - exposed_areas(doses, -step)) @ SIGNS
slope = slope / (2 * step) * np.exp(2 * doses)
assert np.max(np.abs(slope + 2 * (1 - j0(2 * doses)))) < 1e-3

# Shape of the decay with and without descents
grid = np.linspace(0, 3, 301)
curves, rebound, least = {}, {}, {}
for a in (0.0, 0.1, 1.0):
    amplitude = exposed_areas(grid, a) @ SIGNS
    curves[a] = amplitude**2
    rebound[a] = np.max(curves[a] - np.minimum.accumulate(curves[a]))
    least[a] = np.min(amplitude * np.exp(2 * grid))
assert np.max(np.abs(curves[0.0] - np.exp(-4 * grid))) < 1e-8
assert rebound[0.0] < 1e-9 and rebound[0.1] < 1e-9

# Worked example: the one-site column model with rough values for GaN(0001).
# It leaves out that a Ga atom of a new wurtzite bilayer rests, through N, on
# three sites below, which can force descents and make the intensity rebound.
c_nm, a_nm, temperature, growth = 0.52, 0.32, 800.0, 0.05
energy_keV, coherent_area = 24.0, 1000.0 * 100.0
d_nm = c_nm / 2
ml_time = d_nm / growth
wavelength = const.h * const.c / (energy_keV * 1e3 * const.e) * 1e9
q_anti = np.pi / d_nm
angle = np.degrees(np.arcsin(q_anti * wavelength / (4 * np.pi)))
site_area = np.sqrt(3) / 2 * a_nm**2
n_coherent = coherent_area / site_area
floor_dose = np.log(n_coherent) / 4
r_e = const.physical_constants["classical electron radius"][0] * 1e9
electrons_area = (31 + 7) / site_area
q_crit = 4 * np.sqrt(np.pi * r_e * electrons_area / d_nm)
phase_shift = d_nm * (q_anti - np.sqrt(q_anti**2 - q_crit**2))
layer_refl = 4 * np.pi * r_e * electrons_area / q_anti
exponent_off = 2 * (1 - np.cos(1.02 * np.pi))
kT = const.k * temperature / const.e
visits, allowed = 10, 0.1
crossing = 1 - (1 - allowed)**(1 / visits)
edge_barrier = kT * np.log((1 - crossing) / crossing)
r_sub = 0.8

print(f"GaN c, a: {c_nm:.2f}, {a_nm:.2f} nm; bilayer d: {d_nm:.2f} nm")
print(f"temperature: {temperature:.0f} K; kT: {kT:.4f} eV")
print(f"growth rate: {growth:.2f} nm/s; time per ML: {ml_time:.2f} s")
print(f"X-ray energy: {energy_keV:.0f} keV; wavelength: {wavelength:.5f} nm")
print(f"anti-Bragg Q: {q_anti:.3f} 1/nm; grazing angle: {angle:.3f} deg")
print(f"1/e intensity time: {ml_time/4:.2f} s")
print(f"half-intensity dose: {np.log(2)/4:.4f} ML; "
      f"time: {ml_time*np.log(2)/4:.3f} s")
print("column-model exposed areas at 1 ML, levels 0 to 4 (fractions):")
print("  " + " ".join(f"{v:.4f}" for v in areas[2][:5]))
print(f"rms roughness at 1 ML: {d_nm:.3f} nm; "
      f"at 3 ML: {d_nm*np.sqrt(3):.3f} nm")
print("dose (ML), time (s), I random, I layer-by-layer (relative):")
for dose, p in zip(doses, areas):
    filling = dose % 1
    print(f"  {dose:.2f} {dose*ml_time:6.2f} {(p @ SIGNS)**2:.4e} "
          f"{(1-2*filling)**2:.4f}")
print(f"simulation, {columns} columns, {atoms} atoms: mean I {mc_small:.5f}")
print(f"  finite-area formula: {exact_small:.5f}")
print(f"simulation with in-layer diffusion, 1 ML: A {mc_diffusion:.4f}")
print(f"  exp(-2): {np.exp(-2):.4f}; number of sites: {sites}")
print(f"  unlike neighbours: {unlike_mc:.4f}; "
      f"uncorrelated: {unlike_random:.4f}")
print("descents: a, I at 1 ML, largest rebound of I in 0-3 ML:")
for a in (0.0, 0.1, 1.0):
    print(f"  {a:.1f} {curves[a][100]:.5f} {rebound[a]:.2e}")
    print(f"    least A*exp(2*Theta) in 0-3 ML: {least[a]:.4f}")
first_order = np.exp(-4) * (1 - 0.2 * (1 - j0(2.0)))**2
print(f"first-order I at 1 ML for a=0.1: {first_order:.5f}")
print(f"change of I at 1 ML for a=0.1: "
      f"{100*(curves[0.1][100]/curves[0.0][100]-1):.1f} %")
print(f"edge barrier for total descent {allowed:.1f} in {visits} visits: "
      f"{edge_barrier:.3f} eV")
print(f"coherent area: {coherent_area:.0f} nm2; columns: {n_coherent:.3e}")
print(f"diffuse floor 1/N: {1/n_coherent:.2e}; "
      f"equals specular at {floor_dose:.2f} ML")
print(f"decay exponent per ML with Q 2 % high: {exponent_off:.4f}")
print(f"critical Q: {q_crit:.3f} 1/nm; "
      f"refraction phase: {phase_shift:.5f} rad")
print(f"single-bilayer amplitude reflectivity (upper): {layer_refl:.2e}")
print(f"substrate r={r_sub:.1f}: I zero at {-np.log(1-r_sub)/2:.3f} ML; "
      f"late I: {((r_sub-1)/r_sub)**2:.4f}")
print("success")
```

Running it gives:

```
GaN c, a: 0.52, 0.32 nm; bilayer d: 0.26 nm
temperature: 800 K; kT: 0.0689 eV
growth rate: 0.05 nm/s; time per ML: 5.20 s
X-ray energy: 24 keV; wavelength: 0.05166 nm
anti-Bragg Q: 12.083 1/nm; grazing angle: 2.847 deg
1/e intensity time: 1.30 s
half-intensity dose: 0.1733 ML; time: 0.901 s
column-model exposed areas at 1 ML, levels 0 to 4 (fractions):
  0.3679 0.3679 0.1839 0.0613 0.0153
rms roughness at 1 ML: 0.260 nm; at 3 ML: 0.450 nm
dose (ML), time (s), I random, I layer-by-layer (relative):
  0.25   1.30 3.6788e-01 0.2500
  0.50   2.60 1.3534e-01 0.0000
  1.00   5.20 1.8316e-02 1.0000
  1.50   7.80 2.4788e-03 0.0000
  2.00  10.40 3.3546e-04 1.0000
  3.00  15.60 6.1442e-06 1.0000
simulation, 50 columns, 50 atoms: mean I 0.03522
  finite-area formula: 0.03516
simulation with in-layer diffusion, 1 ML: A 0.1352
  exp(-2): 0.1353; number of sites: 100000
  unlike neighbours: 0.4856; uncorrelated: 0.6915
descents: a, I at 1 ML, largest rebound of I in 0-3 ML:
  0.0 0.01832 0.00e+00
    least A*exp(2*Theta) in 0-3 ML: 1.0000
  0.1 0.01300 0.00e+00
    least A*exp(2*Theta) in 0-3 ML: 0.7460
  1.0 0.00966 9.78e-03
    least A*exp(2*Theta) in 0-3 ML: -9.0772
first-order I at 1 ML for a=0.1: 0.01307
change of I at 1 ML for a=0.1: -29.0 %
edge barrier for total descent 0.1 in 10 visits: 0.314 eV
coherent area: 100000 nm2; columns: 1.128e+06
diffuse floor 1/N: 8.87e-07; equals specular at 3.48 ML
decay exponent per ML with Q 2 % high: 3.9961
critical Q: 0.483 1/nm; refraction phase: 0.00251 rad
single-bilayer amplitude reflectivity (upper): 1.26e-03
substrate r=0.8: I zero at 0.805 ML; late I: 0.0625
success
```
